How collinear three-body correlations reveal alternating bonds hidden in one peak

Suppose a molecular-dynamics run of a phase-change material gives a pair distribution with one broad first-neighbour peak. One must decide whether to accept this as evidence of equal bonds or to return to the stored coordinates and histogram the two bonds on opposite sides of each atom. The second choice costs storage and sampling time. It pays off when the bonds alternate, short then long, by an amount comparable with their thermal width. A distorted chain shows how large this window is and what opens it.

**The model and its conventions**

Atoms lie in a row. Their mean bond lengths alternate between s = a − δ and l = a + δ. Each bond fluctuates about its mean as a Gaussian of variance σ², taken equal for short and long bonds. The fluctuations of the two bonds at one atom have correlation coefficient ρ > −1, so their covariance is ρσ². Motion across the row is neglected at first.

The example has a = 300 pm and δ = 14.5 pm, so s = 285.5 pm and l = 314.5 pm. The temperature is 300 K.

**Contribution 1: what the pair distribution sees**

Half the bonds are short and half are long. With x = r − a, the bond-length density is

p = ½[N(x; −δ, σ²) + N(x; δ, σ²)],

where N(x; c, σ²) is a normalized Gaussian centred at c. Expanding the squares (x ± δ)² and taking out the common factor gives

p ∝ exp[−(x² + δ²)/2σ²] cosh(δx/σ²).

The maxima follow from the derivative of ln p:

−x/σ² + (δ/σ²) tanh(δx/σ²) = 0, or x = δ tanh(δx/σ²).

The right side has its greatest slope, δ²/σ², at x = 0. If δ ≤ σ, it meets the line x at the origin alone, and p has one maximum. If δ > σ, there are two further crossings. These are the maxima, and the origin becomes a minimum.

In the example σ = 16.01 pm (derived below), so δ/σ = 0.906 and there is one maximum. The density at a exceeds that at a ± δ by the factor

exp(−δ²/2σ²) / {½[1 + exp(−2δ²/σ²)]} = 1.11.

The mean lengths s and l therefore lie on the flanks of a single peak. The radial distribution g(r) carries a further factor 1/r². For these numbers a count of maxima on a grid still gives one. The factor tilts the density toward short distances and raises the splitting threshold: with a = 300 pm and σ = 16.01 pm, g(r) has two maxima only for δ/σ above about 1.16. The threshold δ = σ and the window derived below refer to p; for g(r) the window extends further up.

**Contribution 2: keeping the two bonds together**

Let r₁ and r₂ be the two bonds at one atom. In an alternating row their means are (s, l) or (l, s), each for half the atoms. The pairs (s, s) and (l, l) do not occur. Conversely, if every atom joins one short and one long bond, the alternation must continue along the row, because neighbouring atoms share a bond.

Take the sum S = r₁ + r₂ and the difference d = r₁ − r₂. Their thermal covariance is σ² − σ² = 0, since the two cross terms cancel, so these Gaussian variables are independent. Both kinds of atom have the same mean sum, 2a. The differences have means −2δ and +2δ, and variance

v = σ² + σ² − 2ρσ² = 2σ²(1 − ρ).

The joint density is thus one Gaussian in S times a two-component density in d:

P ∝ exp[−(S − 2a)²/4σ²(1 + ρ)] · exp(−d²/2v) cosh(2δd/v).

The factor in d has the form already solved, with δ replaced by 2δ and σ² by v. It has two maxima when 4δ² > v, which means

δ > σ√((1 − ρ)/2).

Since ρ > −1, this threshold is below σ. The window in which the pair density has one maximum and the joint density two is

√((1 − ρ)/2) < δ/σ ≤ 1.

The gain has a simple origin. Going from r to d doubles the separation of the centres, from 2δ to 4δ. For independent bonds the width grows by √2, so the resolution improves by √2. A negative ρ gives part of this back, because it widens d by √(1 − ρ).

**Contribution 3: thermal correlation, which works against the signal**

The value of ρ follows from a force model. Let uₙ be the displacement of atom n along the row from its mean, distorted position, and let

U = ½ Σₙ [K₀uₙ² + K(uₙ₊₁ − uₙ)²].

K is the bond spring, and K₀ represents the restoring force of the surroundings. In classical statistics the displacement covariances are k_BT times the inverse force matrix. Hence Gₘ = ⟨u₀uₘ⟩ obeys

(K₀ + 2K)Gₘ − K(Gₘ₊₁ + Gₘ₋₁) = k_BT for m = 0, and 0 otherwise.

Try Gₘ = G₀λ^|m|. For m ≠ 0 this requires λ + 1/λ = 2 + K₀/K. The root below 1, which decays with distance, is

λ = 1 + K₀/2K − √[(K₀/2K)² + K₀/K].

For m = 0, G₀(K₀ + 2K − 2Kλ) = k_BT. Inserting λ gives

G₀ = k_BT/√(K₀² + 4KK₀).

The bond variance and the covariance of adjacent bonds are

σ² = ⟨(u₁ − u₀)²⟩ = 2G₀ − 2G₁ = 2G₀(1 − λ),

⟨(u₀ − u₋₁)(u₁ − u₀)⟩ = G₁ − G₀ − G₂ + G₁ = −G₀(1 − λ)².

Their ratio is ρ = −(1 − λ)/2. The sign is negative because a displacement of the shared atom lengthens one bond and shortens the other.

Two limits bound the effect. For K₀ → 0, λ → 1 and ρ → 0: the bonds are independent and the threshold in δ/σ is 0.707. For K → 0, λ → 0 and ρ → −½: the atoms move independently and the threshold is 0.866. In this harmonic model the window is therefore open for any positive springs.

With K = 11 N/m and K₀ = 5 N/m, λ = 0.5158 and G₀ = 264.6 pm². Then σ² = 2 × 264.6 × 0.4842 = 256 pm², σ = 16.01 pm and ρ = −0.242. The threshold is √(1.242/2) = 0.788, and the example's 0.906 lies inside the window. At this temperature the joint maxima require δ > 12.6 pm.

**Contribution 4: the order of the bonds**

The covariance contains a part from order and a part from thermal motion. The product of the mean deviations is −δ² at every atom, so

cov(r₁, r₂) = ρσ² − δ² = −62 − 210 = −272 pm².

The thermal part alone is negative. A distribution stretched along the line r₁ + r₂ = 2a is therefore no proof of distortion: an undistorted row gives a tilted Gaussian too, but with one maximum. The strength of the tilt says more. In this model thermal motion alone keeps the correlation coefficient above −½, whereas the example has −272/(256 + 210) = −0.58. The bound rests on nearest-neighbour springs: with K = 11 N/m and K₀ = 5 N/m, an added second-neighbour spring along the row stiffer than about 17 N/m takes an undistorted row below −½.

Now place the same short and long bonds in random order, with the thermal covariance held fixed. Half the bonds are still short, so p(r) is unchanged. The four combinations (s, l), (l, s), (s, s) and (l, l) now have equal weight, and the term −δ² averages to zero. For the example's numbers the joint density then has one maximum. The first-neighbour peak cannot distinguish these two rows, since integrating over r₂ removes the information about order. The second-neighbour distance along the row, r₁ + r₂, keeps some of it: its variance is 2σ²(1 + ρ) in the alternating row and larger by 2δ² in the random one, which gives spreads of 19.7 and 28.4 pm. In a three-dimensional material this peak can overlap with others.

**Contribution 5: the angular limit**

An angular limit keeps only those pairs of bonds that make an angle near 180° at their common atom. In an isolated straight row both bonds at an atom are collinear, and the limit has nothing to reject. Its role appears when three such rows cross at right angles at each atom. Six neighbours form 15 bond pairs. Three pairs are collinear, each with one short and one long bond. The other 12 are perpendicular and contain (s, s), (l, l) and mixed pairs in the ratio 1:1:2.

If each Cartesian displacement is coupled along its own axis alone, perpendicular bonds fluctuate independently to first order. Without an angular limit the joint density is

P_all = (1/5)P + (4/5)p(r₁)p(r₂).

The second term is largest at r₁ = r₂ = a, where it fills the gap between the two maxima of P. For the example P_all has one maximum.

This was tested on 512,000 sampled atoms, with lengths and angles computed from three-dimensional coordinates. Pairs with an angle of at least 155° made up 0.199 of all pairs, close to the expected 1/5. Counts of d were taken in windows 6 pm wide, at zero and at the predicted maxima. The ratio of side to centre was 1.053 with the angular limit and 0.824 without it.

**Reading the joint maxima**

The maxima obey d = 2δ tanh(2δd/v). With 2δ = 29 pm and v = 636.6 pm², the solution is d = ±22.25 pm, since 2δd/v = 1.0136 and 29 × tanh(1.0136) = 22.25. The bonds at a maximum are a ± d/2, or 289 and 311 pm. They lie closer together than the true means, 285.5 and 314.5 pm, because the two components overlap. Reading δ directly from the maxima would give 11.1 pm instead of 14.5 pm.

The height of a maximum relative to the saddle between them is

exp(−d²/2v) cosh(2δd/v) = 0.678 × 1.559 = 1.057.

The signal is a 6% modulation. If two equal histogram cells hold n independent counts each, the relative noise of their ratio is about √(2/n). Resolving 0.057 at about three standard deviations needs n ≈ 2(3/0.057)² ≈ 5500 counts per cell. A short run of a small cell can miss the maxima although the alternation is present.

**Weighing temperature and disorder**

Classically σ² is proportional to T, while ρ does not depend on T. With δ and the springs held fixed, the bond-length density p splits below 300 K × (0.906)² = 246 K, and g(r), with its factor 1/r², only below about 190 K. The joint maxima merge above 246 K × 2/1.242 = 396 K.

Static disorder narrows the margin. If each bond has an additional independent spread t, v increases by 2t². The maxima merge when 4δ² = v + 2t², which gives t = √[(841 − 637)/2] = 10.1 pm. Faults in the alternation also matter: in steps of one per cent, the maxima of the two-dimensional joint density are lost when (s, s) and (l, l) pairs reach 33% of the collinear pairs. A histogram of d alone, summed over S, loses its two maxima already at about 14%.

The following corrections do not close the window for the example. Springs of 14 N/m for short and 8 N/m for long bonds give widths of about 15 and 18 pm, and leave one pair maximum and two joint maxima. Transverse motion lengthens the mean bond by 1.8 pm. Quantum motion raises the bond variance by about 1% for a mean atomic mass of 100 u. In the network of crossed rows, a neighbour cutoff at 360 pm would leave out about 0.2% of first-neighbour distances. It would let in about 0.7% of the diagonal distances, which lie near √2 a = 424 pm.

**Beside a real material**

Crystalline GeTe near room temperature has short and long bonds of roughly 280 and 320 pm. Each length is rounded to 10 pm, so half their difference is uncertain by several pm. The model's a and δ are near this regime, with δ on the low side; the springs are round parameters, not fitted ones, so the example does not show whether GeTe itself lies in the window. A larger trial value, δ = 17.5 pm, with the same σ gives δ/σ = 1.09. The bond-length density p would then split, although g(r), with its threshold near 1.16, would still show one maximum. In a glass, static disorder can merge the maxima of p again: within the model this needs t ≥ √(306 − 256) ≈ 7 pm, while the joint maxima survive up to t = √[(1225 − 637)/2] ≈ 17 pm. The window then comes from disorder as well as heat.

The model also assumes a fixed δ, whereas in a real material the distortion can change with temperature. The merging temperature scales as δ², so a δ smaller by 10% lowers 396 K to about 320 K. Anharmonic forces are also left out, so these temperatures describe the model and do not predict the behaviour of GeTe.

For the decision at the start, a single first-neighbour peak does not exclude alternation. Two resolved maxima in the collinear distribution show that most atoms join a short and a long bond, provided the counts suffice. They do not establish alternation along the row: if every second atom is displaced at random by ±δ, 25% of the pairs are faults, second-neighbour bonds are uncorrelated, and the example's joint density still keeps two shallow maxima. A tilted distribution with one maximum is not enough by itself, because thermal correlation alone can produce a tilt. One maximum leaves the question open, because a distortion below the threshold has the same appearance. The numerical output below lists the main values for the example.

Computed results

```
mean bond length a: 300.0 pm
distortion delta: 14.5 pm
short and long mean bonds: 285.5 and 314.5 pm
bond spring, site spring: 11.0 and 5.0 N/m
temperature: 300 K, mean mass: 100 u
decay factor lambda: 0.5158
site variance G0: 264.6 pm^2
thermal bond width sigma: 16.01 pm
thermal bond correlation rho: -0.2421
ratio delta/sigma: 0.9058
joint threshold for delta/sigma: 0.7881
smallest delta, two joint maxima: 12.62 pm
maxima of pair distribution: 1
maxima of joint distribution, collinear: 2
maxima of joint distribution, random order: 1
maxima of joint distribution, all angles: 1
variance of d about each centre: 636.6 pm^2
position of maxima in d: +/-22.25 pm
bonds at a joint maximum: 288.9 and 311.1 pm
maximum/saddle height, formula: 1.0569
side/centre count in d, sampled, limited: 1.0526
side/centre count in d, sampled, all angles: 0.8239
pair density at a over a+/-delta, formula: 1.1116
pair density at a over a+/-delta, sampled: 1.1206
covariance of r1 and r2, formula: -272.3 pm^2
covariance of r1 and r2, sampled: -267.9 pm^2
thermal part of covariance: -62.0 pm^2
atoms sampled: 512000
angular limit: 155 degrees
share of all bond pairs kept: 0.1992
kept pairs per collinear pair: 0.9959
pair peak splits below (fixed delta): 246 K
joint maxima merge above (fixed delta): 396 K
bond lengthening by transverse motion: 1.76 pm
quantum rise of bond variance: 1.05 %
uneven springs short, long: 14 and 8 N/m
uneven widths: 14.85 and 17.62 pm
uneven springs, pair maxima: 1
uneven springs, joint maxima: 2
static bond spread that merges maxima: 10.11 pm
share of s,s and l,l faults that merges maxima: 0.33
first neighbours beyond 360 pm: 0.155 %
second neighbours within 360 pm: 0.731 %
```
